\section*{Heterojunction Offsets with a Dielectrically Screened Neutrality-Level Mismatch}

\section{Two sheets of interface states}

Let a semiconductor $a$ meet an insulator $b$, and suppose that each has electronic states at the interface. On side $a$ they lie in a plane at $z=0$, on side $b$ in a plane at $z=\delta$. Their densities per area and energy, $D_a$ and $D_b$, are constant over the energies that matter. Each plane is neutral when its states are filled up to a definite energy, the charge neutrality level, $E_{N,a}$ or $E_{N,b}$.

Energies are electron energies, positive upward, and every step is the value in $b$ minus the value in $a$. Before charge is exchanged, the two materials share one vacuum level. The mismatch is then
\begin{equation}
\Delta_0=E_{N,b}-E_{N,a}\quad\text{(before transfer)}.
\end{equation}
If $\Delta_0>0$, electrons pass from $b$ to $a$. This leaves $b$ positive, lowers its electron levels, and reduces the mismatch to a value $\Delta$, which we now find.

In equilibrium both planes have the same Fermi level $E_F$. Let $f$ be the Fermi function. For a constant density of states, the electrons in excess of neutrality are
\begin{equation}
D\int\left[f(E)-\theta(E_N-E)\right]dE=D\,(E_F-E_N).
\end{equation}
The thermal tails above and below $E_F$ cancel, so the result does not depend on temperature as long as the band of states extends many $k_BT$ beyond $E_F$. We assume that the interface as a whole is neutral:
\begin{equation}
D_a(E_F-E_{N,a})+D_b(E_F-E_{N,b})=0 .
\end{equation}
Therefore $E_F=(D_aE_{N,a}+D_bE_{N,b})/(D_a+D_b)$, and the number of electrons per area gained by $b$ is
\begin{align}
\nu&=D_b(E_F-E_{N,b})
=D_b\,\frac{D_a(E_{N,a}-E_{N,b})}{D_a+D_b}\nonumber\\
&=-D_s\Delta,\qquad D_s=\frac{D_aD_b}{D_a+D_b}.
\end{align}
The densities combine like capacitors in series, so $D_s$ is never larger than the smaller of the two.

For $\nu>0$ the charge is $+e\nu$ on $a$ and $-e\nu$ on $b$. The field between the planes points towards $b$ with strength $e\nu/\varepsilon_0$, and an electron carried against this force gains the energy
\begin{equation}
U=\frac{e^2\nu\delta}{\varepsilon_0}=-\kappa\Delta,\qquad
\kappa=\frac{e^2D_s\delta}{\varepsilon_0}.
\end{equation}
The step $U$ moves all levels of $b$ together, so $\Delta=\Delta_0+U=\Delta_0-\kappa\Delta$, and
\begin{equation}
\Delta=\frac{\Delta_0}{1+\kappa}.
\end{equation}
The dipole is driven by the mismatch that remains, not by the one that was there at first. This feedback puts $\kappa$ in the denominator.

\section{The band offset and its two limits}

Only two properties of the sheets entered the last step: the dipole is proportional to the remaining mismatch, and it vanishes when the neutrality levels align. We now take these as the assumptions for a general interface. The second one fixes what a neutrality level means here. It excludes a dipole built into the interface bonds.

Let $\chi$ be the electron affinity and $\Phi$ the depth of the neutrality level below vacuum. Before charge transfer $E_c=-\chi$ and $E_N=-\Phi$ on each side, so that
\begin{equation}
E_{c,b}-E_{c,a}=\chi_a-\chi_b,\qquad \Delta_0=\Phi_a-\Phi_b .
\end{equation}
Define the interface screening factor $\varepsilon_i=1+\kappa$ and $S=1/\varepsilon_i$. From (6), $\Delta=S\Delta_0$, and the dipole step is
\begin{equation}
U=\Delta-\Delta_0=-(1-S)(\Phi_a-\Phi_b).
\end{equation}
The conduction edge of $b$ moves by the same $U$ as its neutrality level. Adding (8) to the first part of (7) gives the offset
\begin{equation}
\Delta E_c=\chi_a-\chi_b-(1-S)(\Phi_a-\Phi_b).
\end{equation}

If the interface cannot polarize, $\kappa=0$ and $S=1$. Then $\Delta E_c=\chi_a-\chi_b$, which is the affinity rule. If it polarizes without limit, $\kappa\to\infty$ and $S\to0$, and (9) can be regrouped as
\begin{equation}
\Delta E_c\to(\Phi_b-\chi_b)-(\Phi_a-\chi_a).
\end{equation}
Each bracket is the height of a conduction edge above its own neutrality level. The vacuum level has dropped out, and the neutrality levels are aligned.

The valence offset, counted positive when the valence edge of $a$ is the higher, follows from $E_v=E_c-E_g$:
\begin{equation}
\Delta E_v=E_{v,a}-E_{v,b}=E_{g,b}-E_{g,a}-\Delta E_c .
\end{equation}

\section{Screening without gap states}

A clean junction may have no states at the Fermi level. Its filled bands still polarize. The aligned, dipole-free junction serves as reference; raising all levels of $b$ by $\Delta_0$ is then the same as applying a bare potential step. Let this step be spread over many unit cells with a normalized profile $w(z)$, so that the bare slope of the electron energy is $\Delta_0w(z)$ and $\int w\,dz=1$.

Let $F$ be the total electric field and $F_0$ the bare one. In planar geometry the polarization $P$ adds the field $-P/\varepsilon_0$, because the induced charge is neutral in total and makes no field outside. With $P=\varepsilon_0(\varepsilon-1)F$,
\begin{equation}
F=F_0-(\varepsilon-1)F\quad\Rightarrow\quad F=\frac{F_0}{\varepsilon}.
\end{equation}
The slope of the energy is reduced by the same factor. Integration across the interface gives
\begin{equation}
S=\frac{\Delta}{\Delta_0}=\int\frac{w(z)}{\varepsilon(z)}\,dz
=\frac{f_a}{\varepsilon_a}+\frac{1-f_a}{\varepsilon_b},
\end{equation}
where $f_a$ is the share of the bare step that lies in $a$. In one uniform medium $S=1/\varepsilon$, whatever the smooth profile.

A real mismatch appears within about one bond length, where a macroscopic $\varepsilon(z)$ has no clear meaning. A model with atomic structure shows what (13) then retains.

\section{A chain of charged planes}

Take planes at integer positions $j$, in units of their spacing $d$, with one orbital per plane and area $\mathcal A$, and two spins. The hopping is $t_1$ between planes $2n$ and $2n+1$ and $t_2<t_1$ between $2n+1$ and $2n+2$. There is one electron per plane, treated in the Hartree mean field.

\emph{The neutrality level is at midgap.} When all site energies are equal, changing the sign of the wavefunction on every odd plane reverses the sign of the hopping Hamiltonian. Each filled state at $-E$ thus has an empty partner at $+E$ with the same density on every plane. Completeness makes the densities of all states sum to one on each plane, so the filled half gives $1/2$ per spin, hence one electron. This holds also where two different chains are joined, provided their midgaps align and no state sits at midgap. The aligned junction therefore carries no dipole, as section 2 requires.

\emph{Electrostatics.} If $n_j$ is the excess number of electrons on plane $j$, the sheets produce the electron energy
\begin{equation}
V_i=-\frac g2\sum_j n_j|i-j|,\qquad g=\frac{e^2d}{\varepsilon_0\mathcal A}.
\end{equation}
Since $|i+1-j|-2|i-j|+|i-1-j|=2\delta_{ij}$,
\begin{equation}
V_{i+1}-2V_i+V_{i-1}=-g\,n_i .
\end{equation}
Under a uniform bare slope $u_0$ per plane, the total energy inside the chain is $uj+m$ on even planes and $uj-m$ on odd ones. Put $X=n_{\rm even}-n_{\rm odd}=2n_{\rm even}$. On an even plane the left side of (15) is $-4m$, so
\begin{equation}
m=\frac{g\,n_{\rm even}}4=\frac{gX}{8}.
\end{equation}
For a neutral set of planes, (14) gives a difference $g\sum_jjn_j$ between the far right and the far left. A cell with number dipole $p$ thus adds $gp$ over two planes:
\begin{equation}
u=u_0+\tfrac12gp .
\end{equation}

\emph{Response of the filled band.} For the periodic part of a Bloch state, with components on even and odd planes,
\begin{equation}
H_k=\begin{pmatrix}0&h^*\\h&0\end{pmatrix},\qquad
h=t_1e^{-ik}+t_2e^{ik}=|h|e^{i\varphi}.
\end{equation}
The energies are $\mp|h|$, with vectors $v=(1,-e^{i\varphi})/\sqrt2$ for the filled and $c=(1,e^{i\varphi})/\sqrt2$ for the empty band. The smallest gap is $2(t_1-t_2)$. Between the bands, position acts as $i\partial_k$, and the staggered energy acts as $\tau={\rm diag}(1,-1)$:
\begin{equation}
i\langle c|\partial_kv\rangle=\tfrac i2e^{-i\varphi}(-i\varphi'e^{i\varphi})=\tfrac12\varphi',
\qquad \langle c|\tau|v\rangle=1 .
\end{equation}
The perturbation has the matrix element $\tfrac12u\varphi'+m$. First-order theory multiplies it by that of the observable and by $-4/(2|h|)$: two spins, two conjugate terms, and the energy denominator $2|h|$. Averaging over $k$, written $\langle\cdot\rangle$,
\begin{align}
p&=-Au-Bm,\qquad X=-Bu-Cm,\\
A&=\Big\langle\frac{\varphi'^2}{2|h|}\Big\rangle,\quad
B=\Big\langle\frac{\varphi'}{|h|}\Big\rangle,\quad
C=\Big\langle\frac2{|h|}\Big\rangle .
\end{align}
Insert $X$ in (16): $m(1+gC/8)=-gBu/8$. Then (17) gives $u_0=u+\frac g2(Au+Bm)$, and $\varepsilon=u_0/u$ becomes
\begin{equation}
\varepsilon=1+\frac g2\left[A-\frac{gB^2/8}{1+gC/8}\right].
\end{equation}
The second term in the bracket is the local-field correction: the charge alternates within the cell and opposes part of the response.

\emph{From a ramp to one bond.} Let an abrupt bare step on a strong bond leave the fraction $S_s$, and one on a weak bond the fraction $S_w$. A ramp over $M$ whole cells is a sum of $2M$ equal small steps, half of each kind. In linear response their results add, so the ramp leaves $(S_s+S_w)/2$ for every $M$. For $M\to\infty$ the ends of the ramp no longer count and (12) demands $1/\varepsilon$. Hence
\begin{equation}
\tfrac12(S_s+S_w)=\frac1\varepsilon .
\end{equation}
The bulk dielectric constant fixes the average over the cell, not the screening of an individual abrupt step.

\section{What the chain shows}

The chain was solved self-consistently in real space with 200 planes, $g=3$ and $t_1=1$ as unit of energy. For a gap of $0.60$, a small step leaves $S_s=0.021$ on a strong bond and $S_w=0.330$ on a weak one. Their mean, $0.1754$, agrees with $1/\varepsilon$ from (22). Relation (23) was tested in this way at gaps of $1.00$, $0.60$ and $0.40$.

At the gap $0.40$ the strong-bond value is $S_s=-0.020$. The remaining step is then opposite to the bare one: the dipole overshoots alignment. Equation (8) still holds as a statement of linear response, but $\varepsilon_i=1/S$ is negative and is no longer like a bulk dielectric constant. Complete alignment is therefore not a strict bound for an abrupt interface.

In the average over a cell, complete alignment is approached when the gap closes. At gaps of $0.04$ and $0.02$, (22) gives $1/\varepsilon=7.4\times10^{-4}$ and $1.8\times10^{-4}$. The fall by about four can be traced to $A$. From (18), $\varphi'=(t_2^2-t_1^2)/|h|^2$. With $\eta=t_1-t_2$ small, the average is dominated by a range of $k$ of width $\sim\eta$ in which $|h|\sim\eta$ and $|\varphi'|\sim1/\eta$. This gives $A\sim\eta\cdot\eta^{-2}\cdot\eta^{-1}=\eta^{-2}$. By the same count $B^2\sim\eta^{-2}$, but in (22) it is divided by a term with $C\sim\ln(1/\eta)$, so its share slowly fades.

For a junction of two different chains, with $(t_1,t_2)=(1.0,0.7)$ and $(1.5,0.5)$ and a junction hopping of $0.6$, ramps centred on the junction leave $S=0.40639$ over 32 bonds and $0.40614$ over 64. Each ramp covers whole cells on both sides if the junction bond is counted as a weak bond of the second chain. Beyond the bulk average, the bonds near the junction then add a nearly fixed amount to the product of width and $S$. Taking the difference of the two products removes it:
\begin{equation}
\frac{64(0.40614)-32(0.40639)}{32}=0.40589 .
\end{equation}
The mean of the two inverse dielectric constants is $0.40588$, in agreement with (13) at $f_a=1/2$. An abrupt step on the junction bond, however, leaves $S=0.70$. In this model (13) is right for a spread step and underestimates $S$ strongly for that abrupt one. The junction bond is here a weak bond. A junction made on a strong bond screens an abrupt step more than the average, as in the uniform chain, so the sign of the deviation depends on the bond.

\section{InP against a wide-gap insulator}

For InP we set rounded inputs, chosen near typical values and not meant as measured data: affinity $4.40$ eV, gap $1.35$ eV, neutrality level $0.75$ eV above the valence edge, and optical dielectric constant $9.6$. The partner is a model insulator with the round values $2.00$ eV, $6.00$ eV, $3.50$ eV and $4.0$. The depths of the neutrality levels are
\begin{align}
\Phi_a&=4.40+1.35-0.75=5.00\ {\rm eV},\nonumber\\
\Phi_b&=2.00+6.00-3.50=4.50\ {\rm eV},
\end{align}
so $\Delta_0=0.50$ eV. We let each side take half of the bare step. This is a modelling choice. Equation (13) gives
\begin{equation}
S=\frac{0.5}{9.6}+\frac{0.5}{4.0}=0.177,\qquad \varepsilon_i=5.65 .
\end{equation}
The dipole step is $U=-(1-0.177)(0.50)=-0.41$ eV, and a mismatch of $0.09$ eV remains. The offsets are
\begin{align}
\Delta E_c&=2.40-0.41=1.99\ {\rm eV},\nonumber\\
\Delta E_v&=6.00-1.35-1.99=2.66\ {\rm eV}.
\end{align}
The affinity rule would give $\Delta E_c=2.40$ eV and complete alignment $1.90$ eV. Within (13), placing the whole bare step in $b$ or in $a$ changes the result only to $2.03$ or $1.95$ eV.

With a dipole width $\delta=0.30$ nm and $e^2/\varepsilon_0=18.1$ eV\,nm, the step corresponds by (5) to a transfer of
\begin{equation}
|\nu|=\frac{0.411}{18.1\times0.30}\ {\rm nm^{-2}}=7.6\times10^{12}\ {\rm cm^{-2}}
\end{equation}
electrons from $b$ to $a$. Interface states would need a series density $D_s=8.6\times10^{13}$ eV$^{-1}$cm$^{-2}$ to produce the same $S$. A density of $5\times10^{12}$ eV$^{-1}$cm$^{-2}$, acting alone, gives $S=0.79$ and an offset of $2.29$ eV. The sheet model was also solved at 300 K with bands of finite width, for $D_s$ from $5\times10^{8}$ to $5\times10^{16}$ eV$^{-1}$cm$^{-2}$. Its offset runs from $2.400$ to $1.900$ eV and agrees with (5) and (9) throughout.

\section{How far the number can be trusted}

One insecure input is $S$ itself. The uniform chain with gap $0.60$ has nearly the same average, $0.175$, and its abrupt values $S_w=0.330$ and $S_s=0.021$ would give offsets of about $2.07$ and $1.91$ eV, about $0.08$ eV above and below (27). If the junction screened as weakly as the abrupt step between the two chains, $S=0.70$, the offset would be $2.40-0.30\times0.50=2.25$ eV, which is $0.26$ eV above (27). Those chains screen less already in the bulk, with a mean of $0.41$, so this case is a generous one. The chain is not a model of InP, so this measures a possible error and is not a correction. The neutrality level is also uncertain: an error of $0.2$ eV in $\Phi_a$, at fixed affinities and $S$, moves the offset by $0.165$ eV.

Ions can also screen. Replacing the optical constants by the static ones, $12.5$ and $15.0$, lowers $S$ to $0.073$ and the offset to $1.94$ eV. This assumes that the lattice near the interface responds as in the bulk.

Real InP interfaces break most clearly the assumption of no built-in dipole. Their bonding, native oxide and defects depend on preparation. Take $5.8$ surface atoms per nm$^2$, about the density of one atomic plane on a (001) face. A charge of $0.01\,e$ per surface atom, displaced over $0.30$ nm, then makes a bare step of $18.1\times0.058\times0.30=0.315$ eV. It adds to the bare mismatch. With $S=0.177$ it is reduced to $0.056$ eV. A bond dipole is abrupt, however, and in the chain an abrupt step can be screened less or more than the average: $S=0.33$ and $0.70$ would leave $0.10$ and $0.22$ eV, and $S=0.021$ less than $0.01$ eV. With the average screening, a few hundredths of an electron per atom would shift the offset by more than $0.1$ eV, in a direction set by the bonding. The insulator's parameters are in the general range of high-permittivity gate oxides, but they describe no particular one. The value of $1.99$ eV is accordingly an estimate for the model pair, with an uncertainty of a few tenths of an eV if it is carried over to a real junction.

Fields from doping or an applied voltage add a further drop across the dipole. For a doping of $10^{17}$ cm$^{-3}$ and a band bending of $0.5$ V, the depletion field in InP is $0.12$ MV/cm, which gives $3.6$ meV over $0.30$ nm. A field of $1$ MV/cm in the insulator gives $30$ meV over the same width. These values hold if the interface layer screens as well as the static bulk. The displacement is continuous, so a layer that screens less carries a larger field. With no screening at all the drops would be $45$ and $450$ meV.

The field in the insulator also affects transport. Take again $1$ MV/cm, let the field drive electrons away from InP, with strength $F$, and let $x$ be the distance of an electron from the interface. If the ions are too slow to follow the electron, the optical constants apply, and the image force adds the energy $-q/x$ with
\[
q=\frac{\varepsilon_a-\varepsilon_b}{\varepsilon_a+\varepsilon_b}\,\frac{e^2}{16\pi\varepsilon_0\varepsilon_b}=0.037\ {\rm eV\,nm}.
\]
The maximum of $-q/x-eFx$ is $-2\sqrt{q\,eF}$, so between two pure dielectrics the barrier for emission is lowered by $0.12$ eV, although the offset is unchanged. The maximum lies only about $0.6$ nm from the interface, where a continuum image force is a rough approximation. Mobile electrons accumulated in InP would strengthen the image force. With the static constants above, $\varepsilon_a<\varepsilon_b$ and the image force would have the opposite sign. For tunnelling from the conduction edge of InP through the triangular barrier, without the image force, the exponent is
\[
\frac{2\sqrt{2m}}{\hbar}\int_0^{\Delta E_c/eF}\sqrt{\Delta E_c-eFx}\;dx=\frac{4\sqrt{2m}\,\Delta E_c^{3/2}}{3\hbar eF}.
\]
With a mass $m=0.3\,m_e$ it is $105$. The same field accumulates electrons in InP, and confinement lifts them a few tenths of an eV above the conduction edge. This lowers the exponent, but tunnelling through the triangular barrier remains negligible at this field. The barrier is triangular only if the insulator is thicker than $\Delta E_c/eF\approx20$ nm. In a gate oxide $2$ nm thick the integral ends at the far face, the exponent is only about $15$, and direct tunnelling is not negligible. For a fixed starting energy the exponent varies as the inverse field. At several MV/cm, however, confinement and band filling together raise the electrons by a large part of the offset, and the exponent taken from the conduction edge no longer describes the current. Such fields are also close to breakdown in many high-permittivity oxides.

Linearity was examined in the two-chain junction with an abrupt step. At a bare step of $0.37$ times the smaller gap, the ratio found for the InP example, $S$ differs by $0.4\%$ from its small-step value. In that model the linear law is far more secure than the choice of $S$. The numerical output lists the values behind these comparisons.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS: a = InP (rough), b = model insulator
affinity a, b: 4.40, 2.00 eV
gap a, b: 1.35, 6.00 eV
neutrality level above valence edge a, b: 0.75, 3.50 eV
optical dielectric constant a, b: 9.6, 4.0
static dielectric constant a, b: 12.5, 15.0
dipole width: 0.30 nm
RESULTS
Phi a, b: 5.00, 4.50 eV; mismatch 0.50 eV
S (equal shares): 0.1771; eps_i 5.647
remaining mismatch: 0.089 eV
dipole step: -0.411 eV
conduction offset: 1.989 eV; valence offset: 2.661 eV
affinity rule: 2.400 eV
neutrality alignment: 1.900 eV
offset, bare step all in b: 2.025 eV; all in a: 1.952 eV
transferred electrons: 7.58e+12 cm^-2
equivalent series density D_s: 8.56e+13 /(eV cm^2)
SHEET MODEL, 300 K: D_s /(eV cm^2), S, solved offset eV
  5.00e+08  0.99997  2.4000
  5.00e+12  0.78652  2.2933
  5.00e+13  0.26923  2.0346
  7.50e+13  0.19718  1.9986
  5.00e+14  0.03553  1.9178
  5.00e+16  0.00037  1.9002
CHAIN, strong hopping 1, g = 3.0, 200 planes
  gap, S strong bond, S weak bond, mean, 1/eps Bloch
  1.00  0.16640  0.64383  0.40512  0.40512
  0.60  0.02090  0.32987  0.17539  0.17539
  0.40  -0.01979  0.18070  0.08046  0.08046
1/eps Bloch at gap 0.20, 0.04, 0.02: 1.98e-02, 7.44e-04, 1.83e-04
TWO CHAINS: hoppings a (1.0, 0.7), b (1.5, 0.5), junction 0.6
largest plane charge, midgaps aligned: 2e-15 e
S for ramp over 32, 64 bonds: 0.40639, 0.40614
S with interface term removed: 0.40589
mean of 1/eps_a and 1/eps_b: 0.40588
S for abrupt step at junction: 0.70397
bare step/gap a 0.370: S changes -0.39 %
NEGLECTED EFFECTS
neutrality level off by 0.2 eV: offset 0.165 eV
ionic screening: S 0.0733, offset 1.937 eV
bond dipole, 0.01 e per surface atom (a0 0.587 nm):
  bare 0.315 eV, screened 0.056 eV
depletion field (1e+17 cm^-3, 0.5 V): 0.120 MV/cm
  drop across dipole: 3.6 meV
insulator field 1.0 MV/cm: drop 30 meV
  image-force lowering of emission barrier: 0.122 eV
  tunnelling exponent (mass 0.3 m_e): 105
\end{verbatim}
